# Why a filled negative-U defect shows one emission peak of doubled charge: test program

```python
"""Result under test: a negative-U defect filled with two electrons has
n(t) = [(2 e2 - e1) exp(-e1 t) - e1 exp(-e2 t)]/(e2 - e1) electrons still held,
which is 2 exp(-e1 t) when e2 >> e1: one peak, double charge, first-release rate.
e1: rate of D- -> D0 + electron; e2: rate of D0 -> D+ + electron.
State order in all vectors: D+, D0, D- (0, 1, 2 captured electrons).
Energies in eV, densities in cm^-3, capture cross-sections in cm^2, times in s.
Defect parameters are rough and rounded, in the regime of interstitial B in Si."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.signal import find_peaks

KB = sc.k / sc.e
MASS_DOS, MASS_SPEED = 1.08, 0.26
DOPING, TRAPS, DONOR_BINDING = 1e15, 1e13, 0.045
EPS_R, GAP = 11.7, 1.12
T1, T2 = 0.01, 0.10
DEFECT = dict(first=0.40, second=0.15, bar_zero=0.05, bar_plus=0.0,
              sig_zero=1e-15, sig_plus=1e-14, mass=MASS_SPEED)
ELECTRONS = np.array([0.0, 1.0, 2.0])
D_PLUS, D_ZERO, D_MINUS = np.eye(3)


def band_density(T):
    return 2 * (2 * np.pi * MASS_DOS * sc.m_e * sc.k * T / sc.h**2)**1.5 * 1e-6


def capture(T, d):
    """Capture coefficients (cm^3/s) of D+ and of D0."""
    speed = 100 * np.sqrt(8 * sc.k * T / (np.pi * d["mass"] * sc.m_e))
    return (d["sig_plus"] * speed * np.exp(-d["bar_plus"] / (KB * T)),
            d["sig_zero"] * speed * np.exp(-d["bar_zero"] / (KB * T)))


def emission(T, d):
    """First and second release rates from detailed balance."""
    c_plus, c_zero = capture(T, d)
    nc = band_density(T)
    return (2 * c_zero * nc * np.exp(-d["first"] / (KB * T)),
            0.5 * c_plus * nc * np.exp(-d["second"] / (KB * T)))


def generator(e1, e2, k_plus=0.0, k_zero=0.0):
    return np.array([[-k_plus, e2, 0.0],
                     [k_plus, -(e2 + k_zero), e1],
                     [0.0, k_zero, -e1]])


def full_generator(T, d, n):
    c_plus, c_zero = capture(T, d)
    return generator(*emission(T, d), c_plus * n, c_zero * n)


def signal(T, d, start=D_MINUS, t1=T1, t2=T2):
    g = generator(*emission(T, d))
    return float(ELECTRONS @ (expm(g * t1) - expm(g * t2)) @ start)


def refine(d, lo, hi, t1=T1, t2=T2):
    r = minimize_scalar(lambda T: -signal(T, d, D_MINUS, t1, t2),
                        bounds=(lo, hi), method="bounded",
                        options={"xatol": 1e-5})
    return r.x, -r.fun


def spectrum_peaks(d):
    grid = np.arange(40.0, 361.0, 1.0)
    curve = np.array([signal(T, d) for T in grid])
    found, _ = find_peaks(curve, prominence=0.05)
    return [refine(d, grid[i] - 3, grid[i] + 3) for i in found]


def free_density(T):
    k = 0.5 * band_density(T) * np.exp(-DONOR_BINDING / (KB * T))
    return 2 * k * DOPING / (k + np.sqrt(k * k + 4 * k * DOPING))


# Closed transient against the matrix exponential of the rate equations
for e1, e2 in [(1.0, 0.2), (1.0, 3.0), (1.0, 50.0)]:
    for t in (0.1, 0.7, 2.5):
        direct = ELECTRONS @ expm(generator(e1, e2) * t) @ D_MINUS
        closed = ((2*e2 - e1)*np.exp(-e1*t) - e1*np.exp(-e2*t)) / (e2 - e1)
        assert abs(direct - closed) < 1e-10
# Independent equal electrons: also one exponential of height two
for t in (0.3, 1.0, 3.0):
    direct = ELECTRONS @ expm(generator(2.0, 1.0) * t) @ D_MINUS
    assert abs(direct - 2 * np.exp(-t)) < 1e-10

# Warm peak: simulated spectrum against the rate-window condition
window_rate = np.log(T2 / T1) / (T2 - T1)
ratio = T2 / T1
unit_height = ratio**(-1 / (ratio - 1)) - ratio**(-ratio / (ratio - 1))
warm = brentq(lambda T: emission(T, DEFECT)[0] - window_rate, 50, 400)
cold = brentq(lambda T: emission(T, DEFECT)[1] - window_rate, 20, 400)
peaks = spectrum_peaks(DEFECT)
assert len(peaks) == 1
peak_T, peak_height = peaks[0]
assert abs(peak_T - warm) < 0.05
assert abs(peak_height / unit_height - 2) < 1e-4
e1w, e2w = emission(warm, DEFECT)

# Which rate sets the peak: vary the two cross-sections separately
slow_second = spectrum_peaks(dict(DEFECT, sig_plus=1e-15))
slow_first = spectrum_peaks(dict(DEFECT, sig_zero=1e-16))
assert len(slow_second) == len(slow_first) == 1
assert abs(slow_second[0][0] - peak_T) < 0.05
assert slow_first[0][0] - peak_T > 5

# Positive U, and negative U with a large capture barrier at D+
positive = spectrum_peaks(dict(DEFECT, first=0.15, second=0.40))
blocked = spectrum_peaks(dict(DEFECT, bar_plus=0.45))
for case in (positive, blocked):
    assert len(case) == 2
    assert all(abs(h / unit_height - 1) < 0.01 for _, h in case)

# Arrhenius slope from simulated peak positions
starts = np.array([1e-3, 1e-2, 1e-1])
temps = np.array([refine(DEFECT, 160, 300, s, 10 * s)[0] for s in starts])
rates = np.log(10) / (9 * starts)
slope = -np.polyfit(1 / (KB * temps), np.log(rates / temps**2), 1)[0]
assert abs(slope - DEFECT["first"] - DEFECT["bar_zero"]) < 1e-3

# Detailed balance: kinetic steady state against a sum over microstates
mean_depth = (DEFECT["first"] + DEFECT["second"]) / 2
kt = KB * warm
for depth in (mean_depth - 0.03, mean_depth, mean_depth + 0.03):
    dos = (2 * MASS_DOS * sc.m_e * sc.k * warm / sc.hbar**2)**1.5
    dos *= 1e-6 / (2 * np.pi**2)
    n = dos * quad(lambda x: np.sqrt(x)*np.exp(-x), 0, 60)[0]
    n *= np.exp(-depth / kt)
    weights = np.zeros(3)
    for up in (0, 1):
        for down in (0, 1):
            count = up + down
            energy = (0, -DEFECT["second"],
                      -DEFECT["second"] - DEFECT["first"])[count]
            weights[count] += np.exp(-(energy + count * depth) / kt)
    weights /= weights.sum()
    system = full_generator(warm, DEFECT, n)
    system[1] = 1.0
    steady = np.linalg.solve(system, np.array([0.0, 1.0, 0.0]))
    assert np.allclose(steady, weights, rtol=1e-5, atol=0)
    if depth == mean_depth:
        assert abs(steady[0] / steady[2] - 1) < 1e-5
        middle_zero = steady[1]
        border_ratio = capture(warm, DEFECT)[1] * n / e2w
c_plus, c_zero = capture(warm, DEFECT)
u_value = DEFECT["second"] - DEFECT["first"]
assert abs(border_ratio / (2*c_zero/c_plus*np.exp(u_value/(2*kt))) - 1) < 1e-5

# Slow rate when D0 can recapture an electron
e1, e2, k = 1.0, 1e4, 5e3
modes = np.linalg.eigvals(np.array([[-e1, k], [e1, -(e2 + k)]]))
assert abs(min(-modes.real) / (e1 * e2 / (e2 + k)) - 1) < 1e-3

# Filling pulses
SHORT, LONG = 1e-6, 1e-2
warm_fill = expm(full_generator(warm, DEFECT, free_density(warm))*LONG) @ D_PLUS
assert warm_fill[2] > 0.999
n_cold = free_density(cold)
pulse_matrix = full_generator(cold, DEFECT, n_cold)
short_fill = expm(pulse_matrix * SHORT) @ D_PLUS
long_fill = expm(pulse_matrix * LONG) @ D_PLUS
short_signal = signal(cold, DEFECT, short_fill)
long_signal = signal(cold, DEFECT, long_fill)
assert abs(short_signal / unit_height - 1) < 0.02
assert abs(long_signal) < 1e-3
pulse = expm(pulse_matrix * SHORT)
dark = expm(generator(*emission(cold, DEFECT)) * T2)
state, pulses = short_fill.copy(), 1
while state[1] > 0.5 * short_fill[1] and pulses < 100000:
    state = pulse @ dark @ state
    pulses += 1
half_formula = np.log(2) / (capture(cold, DEFECT)[1] * n_cold * SHORT)
assert abs(pulses / half_formula - 1) < 0.05

# Capacitance step: Poisson integral against the first-order formula,
# both with abrupt zone borders held at their positions without traps
eps_cm = EPS_R * sc.epsilon_0 / 100
BUILT_IN, REVERSE = 0.7, 5.0
fermi_depth = kt * np.log(band_density(warm) / free_density(warm))


def width(volts):
    return np.sqrt(2 * eps_cm * volts / (sc.e * DOPING))


w_rest, w_pulse = width(BUILT_IN + REVERSE), width(BUILT_IN)
edge = width(mean_depth - fermi_depth)
geometry = ((w_rest - edge)**2 - (w_pulse - edge)**2) / w_rest**2
step_formula = -TRAPS / DOPING * geometry


def solved_width(border):
    def voltage(w):
        inner = quad(lambda x: x * (DOPING + TRAPS), 0, border)[0]
        outer = quad(lambda x: x * (DOPING - TRAPS), border, w)[0]
        return sc.e / eps_cm * (inner + outer) - BUILT_IN - REVERSE
    return brentq(voltage, border, 3 * w_rest, xtol=1e-14)


step_solved = solved_width(w_rest-edge) / solved_width(w_pulse-edge) - 1
assert abs(step_solved / step_formula - 1) < 0.03

# Field effects at the largest field of the depletion layer
field = sc.e * DOPING * w_rest / eps_cm * 100  # V/m
coulomb = sc.e / (4 * np.pi * EPS_R * sc.epsilon_0) * 1e9  # V nm
lowering = 2 * np.sqrt(coulomb * field * 1e-9)
top = minimize_scalar(lambda r: coulomb / r + field * 1e-9 * r,
                      bounds=(0.1, 100), method="bounded")
assert abs(top.fun / lowering - 1) < 1e-6
cold_field = brentq(lambda T: emission(T, dict(
    DEFECT, second=DEFECT["second"] - lowering))[1] - window_rate, 10, 400)
LIGHT, HEAVY = 0.19, 0.98


def action(depth, strength):
    """WKB exponent of a triangular barrier, depth in eV, field in V/m."""
    return (4 * np.sqrt(2 * LIGHT * sc.m_e) * (depth * sc.e)**1.5
            / (3 * sc.hbar * sc.e * strength))


trial = 0.1
path = quad(lambda s: np.sqrt(2*LIGHT*sc.m_e*trial*sc.e*(1-s))/sc.hbar, 0, 1)[0]
assert abs(2 * path * trial / field / action(trial, field) - 1) < 1e-6


def tunnel_factor(T, strength):
    return 1 + quad(lambda u: np.exp(u - action(u * KB * T, strength)),
                    0, DEFECT["first"] / (KB * T), limit=200)[0]


boost_full, boost_half = tunnel_factor(warm, field), tunnel_factor(warm, field/2)
warm_field = brentq(lambda T: emission(T, DEFECT)[0]*tunnel_factor(T, field)
                    - window_rate, 100, 300)
mass_T = [brentq(lambda T: emission(T, dict(DEFECT, mass=m))[0] - window_rate,
                 50, 400) for m in (LIGHT, HEAVY)]
HOLE_PREFACTOR = 1e12
hole_rate = HOLE_PREFACTOR * np.exp(-(GAP - DEFECT["second"]) / kt)
hole_zero = HOLE_PREFACTOR * np.exp(-(GAP - DEFECT["first"]) / kt)

print(f"Binding B1 (D-), B2 (D0): {DEFECT['first']:.2f}, {DEFECT['second']:.2f} eV")
print(f"U = B2 - B1: {u_value:.2f} eV; mean depth: {mean_depth:.3f} eV")
print(f"Capture barrier of D0, D+: {DEFECT['bar_zero']:.2f}, {DEFECT['bar_plus']:.2f} eV")
print(f"Cross-section prefactor D0, D+: {DEFECT['sig_zero']:.0e}, {DEFECT['sig_plus']:.0e} cm2")
print(f"Mass for band density, speed: {MASS_DOS}, {MASS_SPEED} electron masses")
print(f"Net doping, defect density: {DOPING:.0e}, {TRAPS:.0e} cm^-3")
print(f"Sampling times: {T1*1e3:.0f}, {T2*1e3:.0f} ms; window rate: {window_rate:.2f} 1/s")
print(f"One-electron peak height: {unit_height:.4f} electrons per defect")
print(f"Warm peak temperature, rate condition: {warm:.2f} K")
print(f"Warm peak temperature, simulated: {peak_T:.2f} K")
print(f"Warm peak height: {peak_height:.4f} electrons per defect")
print(f"Warm height / one-electron height: {peak_height/unit_height:.5f}")
print(f"Warm e1: {e1w:.2f} 1/s; e2: {e2w:.3e} 1/s; e2/e1: {e2w/e1w:.3e}")
print(f"Mean wait for first electron: {1e3/e1w:.1f} ms; then second: {1e9/e2w:.2f} ns")
print(f"Amplitude correction e1/(e2-e1): {e1w/(e2w-e1w):.2e}")
print(f"Arrhenius energy from simulated peaks: {slope:.4f} eV")
print(f"Peak with D+ cross-section / 10: {slow_second[0][0]:.2f} K")
print(f"Peak with D0 cross-section / 10: {slow_first[0][0]:.2f} K")
for name, case in (("Positive U (bindings swapped)", positive),
                   ("Negative U, D+ barrier 0.45 eV", blocked)):
    print(f"{name}: peaks at {case[0][0]:.1f}, {case[1][0]:.1f} K")
    print(f"  charges: {case[0][1]/unit_height:.3f}, {case[1][1]/unit_height:.3f} electrons")
print(f"D0 fraction at Fermi level = mean depth, warm: {middle_zero:.2e}")
print(f"Recapture/second release at edge of emptied zone: {border_ratio:.2e}")
print(f"Short, long pulse: {SHORT*1e6:.0f} us, {LONG*1e3:.0f} ms")
print(f"D- fraction after long warm pulse: {warm_fill[2]:.6f}")
print(f"Cold peak temperature of D0: {cold:.2f} K")
print(f"Cold free electrons / doping: {n_cold/DOPING:.3f}")
print(f"Cold D0, D- fractions after short pulse: {short_fill[1]:.4f}, {short_fill[2]:.4f}")
print(f"Cold charge after short pulse: {short_signal/unit_height:.4f} electrons")
print(f"Cold charge after long pulse: {abs(long_signal)/unit_height:.1e} electrons")
print(f"Short pulses to halve cold peak: {pulses} simulated, {half_formula:.1f} formula")
print(f"Built-in, reverse voltage: {BUILT_IN}, {REVERSE} V")
print(f"Depletion width at rest, in pulse: {w_rest*1e4:.3f}, {w_pulse*1e4:.3f} um")
print(f"Fermi depth: {fermi_depth:.3f} eV; edge layer: {edge*1e4:.3f} um")
print(f"Geometry factor G: {geometry:.3f}")
print(f"Capacitance step, formula: {100*step_formula:.4f} %; Poisson: {100*step_solved:.4f} %")
print(f"Largest field: {field*1e-8:.4f} MV/cm")
print(f"Tunnelling factor on e1, full and half field: {boost_full:.2f}, {boost_half:.2f}")
print(f"Warm peak with tunnelling at largest field: {warm_field:.1f} K")
print(f"Poole-Frenkel lowering for D0: {lowering:.4f} eV")
print(f"Cold peak with that lowering: {cold_field:.1f} K")
print(f"Warm peak for speed mass {LIGHT}, {HEAVY}: {mass_T[0]:.1f}, {mass_T[1]:.1f} K")
print(f"Hole emission prefactor (assumed): {HOLE_PREFACTOR:.0e} 1/s; gap: {GAP} eV")
print(f"Hole emission rate from D+, D0, warm: {hole_rate:.1e}, {hole_zero:.1e} 1/s")
print("all assertions hold")
```

It prints:

```
Binding B1 (D-), B2 (D0): 0.40, 0.15 eV
U = B2 - B1: -0.25 eV; mean depth: 0.275 eV
Capture barrier of D0, D+: 0.05, 0.00 eV
Cross-section prefactor D0, D+: 1e-15, 1e-14 cm2
Mass for band density, speed: 1.08, 0.26 electron masses
Net doping, defect density: 1e+15, 1e+13 cm^-3
Sampling times: 10, 100 ms; window rate: 25.58 1/s
One-electron peak height: 0.6968 electrons per defect
Warm peak temperature, rate condition: 218.26 K
Warm peak temperature, simulated: 218.26 K
Warm peak height: 1.3937 electrons per defect
Warm height / one-electron height: 2.00000
Warm e1: 25.58 1/s; e2: 5.409e+08 1/s; e2/e1: 2.114e+07
Mean wait for first electron: 39.1 ms; then second: 1.85 ns
Amplitude correction e1/(e2-e1): 4.73e-08
Arrhenius energy from simulated peaks: 0.4500 eV
Peak with D+ cross-section / 10: 218.26 K
Peak with D0 cross-section / 10: 239.45 K
Positive U (bindings swapped): peaks at 103.5, 189.0 K
  charges: 1.000, 1.000 electrons
Negative U, D+ barrier 0.45 eV: peaks at 218.3, 275.2 K
  charges: 1.002, 1.004 electrons
D0 fraction at Fermi level = mean depth, warm: 1.30e-03
Recapture/second release at edge of emptied zone: 1.82e-05
Short, long pulse: 1 us, 10 ms
D- fraction after long warm pulse: 0.999919
Cold peak temperature of D0: 76.53 K
Cold free electrons / doping: 0.730
Cold D0, D- fractions after short pulse: 0.9961, 0.0039
Cold charge after short pulse: 0.9961 electrons
Cold charge after long pulse: 6.1e-18 electrons
Short pulses to halve cold peak: 178 simulated, 174.8 formula
Built-in, reverse voltage: 0.7, 5.0 V
Depletion width at rest, in pulse: 2.715, 0.951 um
Fermi depth: 0.184 eV; edge layer: 0.344 um
Geometry factor G: 0.713
Capacitance step, formula: -0.7128 %; Poisson: -0.7161 %
Largest field: 0.0420 MV/cm
Tunnelling factor on e1, full and half field: 2.02, 1.52
Warm peak with tunnelling at largest field: 212.3 K
Poole-Frenkel lowering for D0: 0.0455 eV
Cold peak with that lowering: 54.9 K
Warm peak for speed mass 0.19, 0.98: 216.9, 224.0 K
Hole emission prefactor (assumed): 1e+12 1/s; gap: 1.12 eV
Hole emission rate from D+, D0, warm: 4.0e-11, 2.4e-05 1/s
all assertions hold
```
